# Occupancy variance of localised levels: comments in the margin

**The result.** Let $N_t$ independent centres exchange electrons with a reservoir at temperature $T$ and chemical potential $\mu$. The number $n_t$ of electrons they hold has the variance

$$\langle\delta n_t^2\rangle=N_t\,kT\,\frac{\partial\langle m\rangle}{\partial\mu},$$

where $m$ is the number of electrons on one centre.

- A single level gives $N_t f(1-f)$, with maximum $N_t/4$.
- A centre with strongly negative $U$ gives $4N_tf(1-f)$, with maximum $N_t$. Here $f$ is the doubly occupied fraction.
- A double donor gives one peak or two, depending on one parameter $a$ defined in comment 5.

## 1. On "independent" and "fixed $\mu$"

Three premises stand behind these words.

- $N_t$ is a fixed number.
- The energy of the set of centres is the sum of the energies of the single centres, so their mutual Coulomb energy is left out.
- The reservoir holds $\mu$ and $T$ constant while $n_t$ fluctuates.

The grand-canonical weight of a configuration is then a product of one factor per centre. The occupations $m_i$ are therefore statistically independent, their covariances vanish, and the variances add:

$$\langle\delta n_t^2\rangle=N_t\,v,\qquad v=\langle m^2\rangle-\langle m\rangle^2 .$$

The reservoir is essential. If the centres were closed off with a fixed total $n_t$, the variance of $n_t$ would be zero.

## 2. On the derivative with respect to $\mu$

Let $W_m$ be the energy of a centre holding $m$ electrons and $g_m$ the degeneracy of that state, both independent of $\mu$. The weights and probabilities are

$$w_m=g_m\,e^{-(W_m-m\mu)/kT},\qquad Z=\sum_m w_m,\qquad P_m=\frac{w_m}{Z}.$$

Since $\mu$ enters through the factor $e^{m\mu/kT}$ alone, $kT\,\partial w_m/\partial\mu=m\,w_m$. Summing over $m$ gives $kT\,\partial Z/\partial\mu=Z\langle m\rangle$. The quotient rule applied to $\langle m\rangle=\sum_m m\,w_m/Z$ yields

$$kT\,\frac{\partial\langle m\rangle}{\partial\mu}=\frac{\sum_m m^2w_m}{Z}-\frac{\sum_m m\,w_m}{Z}\,\langle m\rangle=\langle m^2\rangle-\langle m\rangle^2=v .$$

The derivative is taken at constant $T$, $W_m$ and $g_m$. Together with comment 1 this proves the general formula for any number of charge states.

A second form shows which pairs of states make the noise. Expanding the square and using $\sum_m P_m=1$,

$$\sum_{i<j}(i-j)^2P_iP_j=\tfrac12\sum_{i,j}(i^2-2ij+j^2)P_iP_j=\langle m^2\rangle-\langle m\rangle^2=v .$$

For $m=0,1,2$ this reads $v=P_0P_1+P_1P_2+4P_0P_2$. The factor 4 belongs to the pair of states that differ by two electrons.

## 3. On the single level and its $g$

With $m=0,1$, put $E_t=W_1-W_0$ and $g=g_1/g_0$. Then

$$f=P_1=\frac{1}{1+\frac1g\,e^{(E_t-\mu)/kT}},\qquad v=P_0P_1=f(1-f).$$

Because $f(1-f)=\frac14-(f-\frac12)^2$, the maximum is $\frac14$ at $f=\frac12$. That requires $e^{(E_t-\mu)/kT}=g$, hence

$$\mu=E_t-kT\ln g .$$

The degeneracy moves the peak and leaves its height unchanged.

For a donor one may prefer the ionised fraction $1-f$. The product $f(1-f)$ is the same for both choices, so the variance does not depend on which fraction is called $f$.

## 4. On what "level" means for a double donor

A double donor has the charge states $2+$, $+$ and $0$, which hold $m=0,1,2$ electrons. Its two levels are energy differences between neighbouring charge states:

$$E_1=W_1-W_0\quad(2+/+),\qquad E_2=W_2-W_1\quad(+/0),\qquad U=E_2-E_1 .$$

The levels are not two orbitals filled independently, because $E_2$ has a meaning only for a centre that already holds one electron. The sign of $U$ is left open here.

The charge of all donors is $Q=q(2N_t-n_t)$, with $q$ the elementary charge. Its variance is therefore $q^2\langle\delta n_t^2\rangle$.

## 5. On reducing three states to one parameter

Let $\mu_0$ be the chemical potential at which $w_0=w_2$. Since $W_2-W_0=E_1+E_2$,

$$\mu_0=\frac{E_1+E_2}{2}-\frac{kT}{2}\ln\frac{g_2}{g_0}.$$

Put $u=(\mu-\mu_0)/kT$ and divide all weights by $\sqrt{w_0w_2}$, which leaves the probabilities unchanged. The three weights become $e^{-u}$, $a$ and $e^{u}$, with

$$a=\frac{g_1}{\sqrt{g_0g_2}}\,e^{U/2kT}.$$

The chemical potential has cancelled from $a$, because $w_1$ and $\sqrt{w_0w_2}$ both carry the factor $e^{\mu/kT}$. The mean is

$$\langle m\rangle=1+\frac{2\sinh u}{a+2\cosh u}.$$

Since $kT\,\partial/\partial\mu=\partial/\partial u$, one differentiation gives

$$v=\frac{2\cosh u\,(a+2\cosh u)-4\sinh^2u}{(a+2\cosh u)^2}=\frac{4+2a\cosh u}{(a+2\cosh u)^2}.$$

A check is available at $U=0$ with $g_0,g_1,g_2=1,2,1$, where $a=2$. The formula then gives $v=1/(1+\cosh u)$. This equals $2f(1-f)$ with $f=1/(1+e^{-u})$, the variance of two independent spin orbitals.

## 6. On when there are two peaks

Write $C=\cosh u\ge1$. Differentiation gives

$$\frac{dv}{dC}=\frac{2\,(a^2-2aC-8)}{(a+2C)^3}.$$

For $a>0$ the bracket falls as $C$ grows, and at $C=1$ it equals $(a-4)(a+2)$. Two cases follow.

**$a\le4$.** The derivative is negative for every $C>1$. There is one peak, at $u=0$, of height $v=2/(a+2)$.

**$a>4$.** The derivative changes from positive to negative at

$$\cosh u_*=\frac{a^2-8}{2a}.$$

There are two peaks, at $u=\pm u_*$, and a minimum between them at $u=0$ with $v=2/(a+2)$. At the peaks $2aC=a^2-8$ and $a+2C=2(a^2-4)/a$, so

$$v_*=\frac{a^2-4}{4(a^2-4)^2/a^2}=\frac{a^2}{4(a^2-4)}.$$

In terms of energy, the condition $a>4$ reads

$$U>2kT\ln\frac{4\sqrt{g_0g_2}}{g_1}.$$

A positive $U$ is thus not sufficient for two peaks when $g_0,g_1,g_2=1,2,1$: there $U$ must exceed $2kT\ln2$.

## 7. On recovering the single-level formula

Let $a\to\infty$ and look near the upper peak by setting $e^u=ax$ with $x$ fixed. Then

$$v=\frac{4+a^2x+1/x}{\left(a+ax+1/(ax)\right)^2}\;\longrightarrow\;\frac{x}{(1+x)^2}=f(1-f),\qquad f=\frac{x}{1+x}.$$

The limiting peak is at $x=1$, that is, at $u=\ln a$. Inserting $\mu_0$ and $a$,

$$\mu=\mu_0+kT\ln a=E_2-kT\ln\frac{g_2}{g_1}.$$

The expression for $v$ is even in $u$, so the lower peak has the same shape. Its limiting position is

$$\mu=\mu_0-kT\ln a=E_1-kT\ln\frac{g_1}{g_0}.$$

Both are the rule of comment 3, each with its own ratio of degeneracies. For $g_0,g_1,g_2=1,2,1$ the two shifts have opposite signs: the upper peak lies $kT\ln2$ above $E_2$, and the lower one $kT\ln2$ below $E_1$.

## 8. On the factor 4 at negative $U$

For $U<0$ and $|U|\gg kT$, with fixed degeneracies, $a\to0$ and the singly occupied state drops out. What remains is a choice between $m=0$ and $m=2$:

$$f=P_2=\frac{e^u}{e^u+e^{-u}}=\frac{1}{1+\frac{g_0}{g_2}\,e^{(E_1+E_2-2\mu)/kT}},\qquad \langle m\rangle=2f .$$

The exponent contains $2\mu$, so $kT\,\partial f/\partial\mu=2f(1-f)$. One factor 2 comes from this derivative and the other from $\langle m\rangle=2f$:

$$v=4f(1-f)=\frac{1}{\cosh^2u}.$$

The maximum is $v=1$ at $\mu=\mu_0$, which gives $\langle\delta n_t^2\rangle=N_t$.

## 9. On the area under the curve

Integrating the general formula over $\mu$ gives

$$\int_{-\infty}^{\infty}v\,d\mu=kT\left[\langle m\rangle\right]_{-\infty}^{\infty}=2kT$$

for every value of $U$. The interaction redistributes the variance along the $\mu$ axis and leaves its integral unchanged.

In the limit of comment 7 each peak has area $kT$, height $\frac14$ and full width at half maximum $4kT\,\mathrm{arcosh}\sqrt2$. The negative-$U$ peak has four times the height and half the width, hence twice the area.

## 10. Numerical illustration: a double donor S in Si

Take silicon at 300 K with a band gap of 1.12 eV (compiled value, Wing 2021). The sulfur centre is represented by a model double donor with these assumed parameters:

- level $E_1$ $(2+/+)$ at 0.6 eV below the conduction band edge $E_c$;
- level $E_2$ $(+/0)$ at 0.3 eV below $E_c$;
- degeneracies $g_0,g_1,g_2=1,2,1$;
- donor density 10¹⁶ cm$^{-3}$.

The observed region is a cube of edge 1000 nm inside a larger crystal that fixes $\mu$. It is taken to contain $N_t=$ 1.00 × 10⁴ centres.

The separation of the levels is $U=$ 0.300 eV. The threshold for two peaks is $2kT\ln2=$ 35.8 meV, so this model donor has two. The parameter is $a=2e^{U/2kT}=$ 662. Comments 5 and 6 then give the following values, with $E_v$ the valence band edge.

| Position | $\mu-E_c$ (eV) | $\mu-E_v$ (eV) | $\langle m\rangle$ | $v$ | $\sqrt{N_tv}$ |
|---|---|---|---|---|---|
| lower peak | −0.618 | 0.502 | 0.500 | 0.250 | 50.0 |
| minimum | −0.450 | 0.670 | 1 | 0.00301 | 5.49 |
| upper peak | −0.282 | 0.838 | 1.50 | 0.250 | 50.0 |

The peaks are 336 meV apart, while the limiting width from comment 9 is 91.1 meV. The separation exceeds the width, and both peaks lie inside the gap.

For this model donor, the root-mean-square fluctuation of the electron number in the cube is **50.0 at either peak and 5.49 at the minimum between them**.